**Lattice parameters and relaxation of an epitaxial film from 002 and 103 peaks**

The program converts peak positions $(Q_x,Q_z)$ of film and substrate into the film's in-plane parameter $a$, out-of-plane parameter $c$, tilt and relaxation fraction $R=(a-a_s)/(a_b-a_s)$, where $a_s$ and $a_b$ belong to the substrate and the free film. Instrument offsets are removed by comparing the substrate's scattering angle and direction angle with their known values. Synthetic readings come from a numerical solution of the elastic scattering condition, and the program asserts that the known film is recovered from error-free readings. It also asserts that the analytic derivatives agree with finite differences, that the estimate with equal $c$ from both reflections agrees with a nonlinear least-squares fit, and that the standard errors agree with random sampling. Further assertions cover the error of a rigid shift in $\mathbf Q$, the error from ignoring film tilt, and the sensitivity to $a_s$. For rough parameters typical of barium titanate on strontium titanate, the output gives $a=0.3966\pm0.0003$ nm, $c=0.40698\pm0.00003$ nm and $R=0.69\pm0.03$. It also shows that omitting the substrate correction lowers $R$ by 0.23, and that a pseudocubic reference for the free film changes $R$ to 0.59.

## Numerical check

```python
"""Film lattice parameters and relaxation from 002 and 103 peak positions.

Result under test: substrate peaks remove constant angular offsets exactly when
the correction is made in the scattering angle 2theta and the direction angle
psi = atan2(Qx, Qz).  The corrected film peaks give
    a = 2 pi/(Q103 sin chi),  c = 4 pi/Q002 = 6 pi/(Q103 cos chi),
    chi = psi103 - psi002,    tilt = psi002,
    R = (a - a_sub)/(a_bulk - a_sub),
with linear error propagation and the two values of c forced to agree.
Qx, Qz: in-plane and out-of-plane components (1/nm, Q = 2 pi/d).
Arrays of readings have the axes [reflection 002/103, substrate/film, x/z].
Lengths are in nm and angles in rad unless printed in degrees.
Material parameters are rough values typical of BaTiO3 on SrTiO3.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, least_squares

deg = np.pi / 180
wavelength = 0.15406
k = 2 * np.pi / wavelength
a_sub = 0.3905
a_bulk, c_bulk, sigma_bulk = 0.3994, 0.4036, 0.0002
H, L = np.array([0, 1]), np.array([2, 3])
names = ("002", "103")


def bragg_angles(qx, qz):
    """Solve |k_in + Q| = k for the incidence angle; return omega, 2theta."""
    def mismatch(w):
        return 2 * k * (qx * np.cos(w) - qz * np.sin(w)) + qx**2 + qz**2
    w = brentq(mismatch, 0, np.pi / 2, xtol=1e-15, rtol=1e-14)
    exit_angle = np.arctan2(qz - k * np.sin(w), qx + k * np.cos(w))
    return w, w + exit_angle


def instrument(qx, qz, offset, delta=0.0, height=0.0):
    """Q reported by an instrument with zero errors offset = (omega, 2theta).
    delta: refractive decrement; height: sample height / detector distance."""
    w, tau = bragg_angles(qx, qz)
    if delta:
        qz = qz + delta * k * (1 / np.sin(w) + 1 / np.sin(tau - w))
        w, tau = bragg_angles(qx, qz)
    tau_read = tau + offset[1] + height * np.sin(tau) / np.sin(w)
    w_read = w + offset[0]
    k_in = k * np.array([np.cos(w_read), -np.sin(w_read)])
    k_out = k * np.array([np.cos(tau_read - w_read), np.sin(tau_read - w_read)])
    return k_out - k_in


def true_peaks(a, c, tilt):
    peaks = np.zeros((2, 2, 2))
    for j in range(2):
        peaks[j, 0] = 2 * np.pi * np.array([H[j], L[j]]) / a_sub
        gx, gz = 2 * np.pi * H[j] / a, 2 * np.pi * L[j] / c
        peaks[j, 1] = (gx * np.cos(tilt) + gz * np.sin(tilt),
                       gz * np.cos(tilt) - gx * np.sin(tilt))
    return peaks


def simulate(a, c, tilt, offsets, deltas=(0.0, 0.0), height=0.0):
    peaks = true_peaks(a, c, tilt)
    return np.array([[instrument(*peaks[j, s], offsets[j], deltas[s], height)
                      for s in range(2)] for j in range(2)])


def polar(readings):
    qx, qz = readings[..., 0], readings[..., 1]
    return 2 * np.arcsin(np.hypot(qx, qz) / (2 * k)), np.arctan2(qx, qz)


def reference_angles(a_ref):
    q = 2 * np.pi * np.hypot(H, L) / a_ref
    return 2 * np.arcsin(q / (2 * k)), np.arctan2(H, L)


def reduce_peaks(readings, a_ref=a_sub):
    """Return (a, c from 002, c from 103, tilt) and corrected film angles."""
    tau, psi = polar(readings)
    tau_ref, psi_ref = reference_angles(a_ref)
    tau_f = tau[..., 1] - tau[..., 0] + tau_ref
    psi_f = psi[..., 1] - psi[..., 0] + psi_ref
    q = 2 * k * np.sin(tau_f / 2)
    tilt = psi_f[..., 0]
    chi = psi_f[..., 1] - tilt
    p = np.stack([2 * np.pi / (q[..., 1] * np.sin(chi)),
                  4 * np.pi / q[..., 0],
                  6 * np.pi / (q[..., 1] * np.cos(chi)), tilt], axis=-1)
    return p, tau_f, psi_f


def jacobian(readings):
    """Analytic derivatives of parameters and of corrected angles."""
    (a, c2, c3, _), tau, psi = reduce_peaks(readings)
    t_chi = np.tan(psi[1] - psi[0])
    cot = 1 / np.tan(tau / 2)
    from_angles = np.array([
        [0, a / t_chi, -a * cot[1] / 2, -a / t_chi],
        [-c2 * cot[0] / 2, 0, 0, 0],
        [0, -c3 * t_chi, -c3 * cot[1] / 2, c3 * t_chi],
        [0, 1, 0, 0]])
    angles = np.zeros((4, 8))
    for j in range(2):
        for s in range(2):
            x, z = readings[j, s]
            q2 = x * x + z * z
            t = np.tan(np.arcsin(np.sqrt(q2) / (2 * k)))
            block = np.array([[2 * t * x, 2 * t * z], [z, -x]]) / q2
            col = 4 * j + 2 * s
            angles[2*j:2*j+2, col:col+2] = (2 * s - 1) * block
    return from_angles @ angles, angles


def relaxation(a, bulk=a_bulk, sub=a_sub):
    return (a - sub) / (bulk - sub)


# Known film, instrument offsets (omega, 2theta) per map, and peak errors.
a_true, c_true, tilt_true = 0.3965, 0.4070, 0.03 * deg
offsets = np.array([[0.20, 0.02], [0.30, 0.03]]) * deg
sigma = np.array([[[0.001, 0.001], [0.006, 0.003]],
                  [[0.001, 0.001], [0.006, 0.004]]])
error_in_sigmas = np.array([[[0.5, -0.8], [0.7, -0.5]],
                            [[-0.6, 0.4], [-0.4, 0.9]]])
clean = simulate(a_true, c_true, tilt_true, offsets)
data = np.round(clean + error_in_sigmas * sigma, 4)

# Recovery of the known film from error-free readings with offsets.
p_clean, tau_clean, psi_clean = reduce_peaks(clean)
assert np.allclose(p_clean, [a_true, c_true, c_true, tilt_true],
                   rtol=0, atol=1e-11)

# Analytic derivatives against central differences.
p, tau_f, psi_f = reduce_peaks(data)
J, B = jacobian(data)
J_num = np.zeros_like(J)
step = 1e-5
for i in range(8):
    d = np.zeros(8)
    d[i] = step
    d = d.reshape(2, 2, 2)
    J_num[:, i] = (reduce_peaks(data + d)[0]
                   - reduce_peaks(data - d)[0]) / (2 * step)
assert np.allclose(J, J_num, rtol=1e-6, atol=1e-8)

# Covariance and estimate with equal c from both reflections.
V = np.diag(sigma.ravel()**2)
P = J @ V @ J.T
h = np.array([0.0, 1.0, -1.0, 0.0])
gain = P @ h / (h @ P @ h)
project = np.eye(4) - np.outer(gain, h)
p_hat = project @ p
P_hat = project @ P @ project.T
s_hat = np.sqrt(np.diag(P_hat))
z = h @ p / np.sqrt(h @ P @ h)

# Same estimate from a nonlinear fit of three parameters to four angles.
whiten = np.linalg.inv(np.linalg.cholesky(B @ V @ B.T))
measured = np.array([tau_f[0], psi_f[0], tau_f[1], psi_f[1]])


def fit_residual(x):
    film = true_peaks(*x)[:, 1]
    tau, psi = polar(film)
    return whiten @ (measured - np.array([tau[0], psi[0], tau[1], psi[1]]))


fit = least_squares(fit_residual, [p[0], p[1], p[3]], jac="3-point",
                    x_scale=[1e-4] * 3, xtol=1e-12, ftol=1e-12, gtol=1e-12)
assert np.all(np.abs(fit.x - p_hat[[0, 1, 3]]) < 0.01 * s_hat[[0, 1, 3]])
assert abs(2 * fit.cost - z**2) < 0.01 * z**2

# Relaxation fraction and its error.
D = a_bulk - a_sub
R = relaxation(p_hat[0])
sR_peaks, sR_bulk = s_hat[0] / D, R * sigma_bulk / D
sR = np.hypot(sR_peaks, sR_bulk)

# Standard errors against random sampling of peaks and of a_bulk.
rng = np.random.default_rng(1)
N = 40000
draws = reduce_peaks(clean + sigma * rng.standard_normal((N, 2, 2, 2)))[0]
draws_hat = draws @ project.T
R_draws = relaxation(draws_hat[:, 0],
                     a_bulk + sigma_bulk * rng.standard_normal(N))
assert np.allclose(draws_hat.std(axis=0), s_hat, rtol=0.03, atol=0)
assert abs(R_draws.std() / sR - 1) < 0.03
assert abs((draws @ h).std() / np.sqrt(h @ P @ h) - 1) < 0.03
assert abs(draws_hat[:, 0].mean() - a_true) < 0.05 * s_hat[0]

# Rigid shift of the map in Q: actual error against the first-order formula.
truth = true_peaks(a_true, c_true, tilt_true)
shifted = truth.copy()
shifted[:, 1] = clean[:, 1] - clean[:, 0] + truth[:, 0]
shift_error = []
for j in range(2):
    q_s, q_f = truth[j, :, 1] + 1j * truth[j, :, 0]
    cot_s, cot_f = 1 / np.tan(polar(truth[j])[0] / 2)
    alpha, beta = offsets[j]
    predicted = (1j * (alpha - beta / 2) * (q_f - q_s)
                 + beta / 2 * (cot_f * q_f - cot_s * q_s))
    e = shifted[j, 1] - truth[j, 1]
    actual = e[1] + 1j * e[0]
    assert abs(actual - predicted) < 0.01 * abs(actual)
    shift_error.append(abs(actual))
R_true = relaxation(a_true)
dR_shift = relaxation(reduce_peaks(shifted)[0][0]) - R_true

# No substrate correction, and tilt ignored.
raw = clean.copy()
raw[:, 0] = truth[:, 0]
dR_raw = relaxation(reduce_peaks(raw)[0][0]) - R_true
q103 = 2 * k * np.sin(tau_clean[1] / 2)
a_no_tilt = 2 * np.pi / (q103 * np.sin(psi_clean[1]))
chi_true = psi_clean[1] - psi_clean[0]
da_predicted = -a_true * tilt_true / np.tan(chi_true)
assert abs((a_no_tilt - a_true) / da_predicted - 1) < 0.01
dR_tilt = relaxation(a_no_tilt) - R_true

# Sensitivity to the assumed substrate parameter, formula against rerun.
tau_ref, psi_ref = reference_angles(a_sub)
ratio = np.tan(tau_ref / 2) / np.tan(tau_f / 2)
dp = np.array([p[0] * ratio[1], p[1] * ratio[0], p[2] * ratio[1], 0]) / a_sub
dR_das = ((project @ dp)[0] - 1 + R) / D


def R_with_reference(a_ref):
    return relaxation((project @ reduce_peaks(data, a_ref)[0])[0], sub=a_ref)


numeric = (R_with_reference(a_sub + 1e-6) - R_with_reference(a_sub - 1e-6)) / 2e-6
assert abs(numeric / dR_das - 1) < 1e-4

# Sizes of neglected effects.
r_e = physical_constants["classical electron radius"][0] * 1e9
density = np.array([84 / a_sub**3, 102 / (a_true**2 * c_true)])
deltas = r_e * wavelength**2 * density / (2 * np.pi)
p_refr = project @ reduce_peaks(
    simulate(a_true, c_true, tilt_true, offsets, deltas))[0]
height_mm, distance_mm = 0.05, 300.0
p_height = project @ reduce_peaks(
    simulate(a_true, c_true, tilt_true, offsets, height=height_mm / distance_mm))[0]
warming, expansion = 5.0, 1e-5
dR_warm = dR_das * a_sub * expansion * warming
mismatch, cooling = 1e-6, 600.0
dR_growth = p_hat[0] * mismatch * cooling / D
a_pc = (a_bulk**2 * c_bulk)**(1 / 3)

# Error of a by source.
parts = ((project @ J)[0] * sigma.ravel())**2
s_film002, s_film103 = np.sqrt(parts[2:4].sum()), np.sqrt(parts[6:8].sum())
s_substrate = np.sqrt(parts[[0, 1, 4, 5]].sum())

print(f"wavelength {wavelength:.5f} nm, k = {k:.5f} 1/nm")
print(f"a_sub {a_sub:.4f}, a_bulk {a_bulk:.4f} +- {sigma_bulk:.4f}, c_bulk {c_bulk:.4f} nm")
print(f"known film: a {a_true:.4f} nm, c {c_true:.4f} nm, tilt {tilt_true/deg:.3f} deg, R {R_true:.4f}")
tau_r, psi_r = polar(data)
for j in range(2):
    print(f"{names[j]} map true offsets: omega {offsets[j,0]/deg:.3f}, 2theta {offsets[j,1]/deg:.3f} deg")
    for s, label in enumerate(("substrate", "film")):
        print(f"{names[j]} {label} read: Qx {data[j,s,0]:.4f} +- {sigma[j,s,0]:.3f},"
              f" Qz {data[j,s,1]:.4f} +- {sigma[j,s,1]:.3f} 1/nm")
        print(f"   2theta {tau_r[j,s]/deg:.5f}, psi {psi_r[j,s]/deg:.5f} deg")
    print(f"{names[j]} substrate reference: 2theta {tau_ref[j]/deg:.5f}, psi {psi_ref[j]/deg:.5f} deg")
    print(f"{names[j]} discrepancy: 2theta {(tau_r[j,0]-tau_ref[j])/deg:.5f},"
          f" psi {(psi_r[j,0]-psi_ref[j])/deg:.5f} deg")
    print(f"{names[j]} film corrected: 2theta {tau_f[j]/deg:.5f}, psi {psi_f[j]/deg:.5f} deg,"
          f" |Q| {2*k*np.sin(tau_f[j]/2):.5f} 1/nm")
print(f"chi = {(psi_f[1]-psi_f[0])/deg:.5f} deg")
print(f"direct a {p[0]:.6f} +- {np.sqrt(P[0,0]):.6f} nm")
print(f"c from 002 {p[1]:.6f} +- {np.sqrt(P[1,1]):.6f} nm")
print(f"c from 103 {p[2]:.6f} +- {np.sqrt(P[2,2]):.6f} nm")
print(f"c difference {h@p:.6f} +- {np.sqrt(h@P@h):.6f} nm, z = {z:.3f}")
print(f"gain for a {gain[0]:.4f}, for c from 002 {gain[1]:.4f} (no unit)")
print(f"final a {p_hat[0]:.6f} +- {s_hat[0]:.6f} nm")
print(f"final c {p_hat[1]:.6f} +- {s_hat[1]:.6f} nm")
print(f"final tilt {p_hat[3]/deg:.5f} +- {s_hat[3]/deg:.5f} deg")
print(f"correlation of final a and c {P_hat[0,1]/(s_hat[0]*s_hat[1]):.3f}")
print(f"error of a from film 002 {s_film002:.6f}, film 103 {s_film103:.6f}, substrate {s_substrate:.6f} nm")
print(f"R = {R:.4f} +- {sR:.4f} (peaks {sR_peaks:.4f}, a_bulk {sR_bulk:.4f})")
print(f"sampled standard errors: a {draws_hat[:,0].std():.6f} nm, c {draws_hat[:,1].std():.6f} nm, R {R_draws.std():.4f}")
print(f"error-free peaks, direct a: R shift without substrate correction {dR_raw:+.4f}")
print(f"   rigid Q shift: R shift {dR_shift:+.4f}; Q error 002 {shift_error[0]:.5f}, 103 {shift_error[1]:.5f} 1/nm")
print(f"   tilt ignored: a shift {a_no_tilt-a_true:+.6f} nm, R shift {dR_tilt:+.4f}")
print(f"refractive decrement: substrate {deltas[0]:.3e}, film {deltas[1]:.3e}")
print(f"refraction left after correction: R {relaxation(p_refr[0])-R_true:+.6f}, c {p_refr[1]-c_true:+.2e} nm")
print(f"height {height_mm} mm at {distance_mm:.0f} mm: R {relaxation(p_height[0])-R_true:+.6f}, c {p_height[1]-c_true:+.2e} nm")
print(f"dR/da_sub = {dR_das:.3f} 1/nm; reference raised as for {warming:.0f} K at {expansion:.0e} 1/K: R {dR_warm:+.5f}")
print(f"expansion mismatch {mismatch:.0e} 1/K over {cooling:.0f} K: R change for a fully relaxed film about {dR_growth:.4f}")
print(f"pseudocubic reference {a_pc:.6f} nm gives R = {relaxation(p_hat[0], a_pc):.4f}")
print("OK")
```

Output:

```
wavelength 0.15406 nm, k = 40.78401 1/nm
a_sub 0.3905, a_bulk 0.3994 +- 0.0002, c_bulk 0.4036 nm
known film: a 0.3965 nm, c 0.4070 nm, tilt 0.030 deg, R 0.6742
002 map true offsets: omega 0.200, 2theta 0.020 deg
002 substrate read: Qx 0.1073 +- 0.001, Qz 32.1923 +- 0.001 1/nm
   2theta 46.49083, psi 0.19097 deg
002 film read: Qx 0.1228 +- 0.006, Qz 30.8871 +- 0.003 1/nm
   2theta 44.50261, psi 0.22779 deg
002 substrate reference: 2theta 46.47206, psi 0.00000 deg
002 discrepancy: 2theta 0.01876, psi 0.19097 deg
002 film corrected: 2theta 44.48385, psi 0.03682 deg, |Q| 30.87498 1/nm
103 map true offsets: omega 0.300, 2theta 0.030 deg
103 substrate read: Qx 16.3348 +- 0.001, Qz 48.2059 +- 0.001 1/nm
   2theta 77.21734, psi 18.71920 deg
103 film read: Qx 16.1042 +- 0.006, Qz 46.2453 +- 0.004 1/nm
   2theta 73.78947, psi 19.19987 deg
103 substrate reference: 2theta 77.18696, psi 18.43495 deg
103 discrepancy: 2theta 0.03038, psi 0.28425 deg
103 film corrected: 2theta 73.75909, psi 18.91562 deg, |Q| 48.95180 1/nm
chi = 18.87880 deg
direct a 0.396686 +- 0.000274 nm
c from 002 0.407008 +- 0.000042 nm
c from 103 0.406956 +- 0.000045 nm
c difference 0.000053 +- 0.000062 nm, z = 0.853
gain for a 1.6240, for c from 002 0.4573 (no unit)
final a 0.396600 +- 0.000255 nm
final c 0.406984 +- 0.000031 nm
final tilt 0.03259 +- 0.01012 deg
correlation of final a and c -0.365
error of a from film 002 0.000193, film 103 0.000161, substrate 0.000046 nm
R = 0.6854 +- 0.0326 (peaks 0.0287, a_bulk 0.0154)
sampled standard errors: a 0.000255 nm, c 0.000031 nm, R 0.0325
error-free peaks, direct a: R shift without substrate correction -0.2302
   rigid Q shift: R shift +0.0085; Q error 002 0.00432, 103 0.00962 1/nm
   tilt ignored: a shift -0.000606 nm, R shift -0.0681
refractive decrement: substrate 1.502e-05, film 1.697e-05
refraction left after correction: R +0.000606, c -5.92e-06 nm
height 0.05 mm at 300 mm: R +0.000077, c -4.01e-07 nm
dR/da_sub = 88.687 1/nm; reference raised as for 5 K at 1e-05 1/K: R +0.00173
expansion mismatch 1e-06 1/K over 600 K: R change for a fully relaxed film about 0.0267
pseudocubic reference 0.400795 nm gives R = 0.5925
OK
```
